# Valley Interference in the Exchange of Two Silicon Donors: a program that tests the result

```python
"""Valley interference in the exchange of two shallow donors in silicon.

Result under test: for A1 donor states built from six valleys at k0 = 0.85 (2 pi/a_Si),
    S = (1/3) sum_j s_j cos(k0 R_j),
    J = E_T - E_S = 2 [2 S u - K - S^2 (2U - C)] / (1 - S^4),
with s_j envelope overlaps, u = <A|1/r_A|B>, U = <A|1/r_B|A>, C direct and K exchange
repulsion (each times e^2/(4 pi eps)). The formula for J is the Heitler-London splitting when
A and B are exact eigenstates of their own donors; the variational envelopes used here are
only approximately so. J/J0 compares J with all valley cosines set to 1.
It ripples mildly along [100] and strongly for off-axis displacements.
Lengths in nm, energies in meV unless a label says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.special import expi
from pyscf import gto

# ---------- rough silicon parameters (inputs) ----------
A_SI, EPS_R, M_T, M_L, K0 = 0.543, 11.7, 0.19, 0.92, 0.85
BINDING_ROUGH = 46.0
COUL = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R) * 1e12
KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e21

# ---------- variational envelope radii ----------
def inverse_radius(a, b):
    return np.arcsin(np.sqrt(1 - b**2 / a**2)) / np.sqrt(a**2 - b**2)

def kinetic(a, b):
    return KIN * (2 / (3 * a**2 * M_T) + 1 / (3 * b**2 * M_L))

def donor_energy(p):
    a, b = np.exp(p[0]), np.exp(p[0]) / (1 + np.exp(p[1]))
    return kinetic(a, b) - COUL * inverse_radius(a, b)

best = minimize(donor_energy, [np.log(2.4), np.log(0.7)], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-10, "maxiter": 2000})
RAD_A = np.exp(best.x[0])
RAD_B = RAD_A / (1 + np.exp(best.x[1]))
E_EMT = best.fun

# kinetic energy from numerical gradients of the envelope on a cylindrical grid
step = 0.03
s_grid = (np.arange(700) + 0.5) * step
z_grid = (np.arange(900) - 449.5) * step
env = np.exp(-np.sqrt(s_grid[:, None]**2 / RAD_A**2 + z_grid[None]**2 / RAD_B**2))
env /= np.sqrt(np.pi * RAD_A**2 * RAD_B)
grad_s, grad_z = np.gradient(env, step, step)
kin_num = KIN * np.sum(2 * np.pi * s_grid[:, None] * (grad_s**2 / M_T + grad_z**2 / M_L)) * step**2
assert abs(kin_num / kinetic(RAD_A, RAD_B) - 1) < 0.01  # grid error at the cusp

# ---------- exponential envelope as a sum of Gaussians ----------
EXPS = np.geomspace(0.015, 40.0, 14)
rho = np.linspace(0.02, 12, 600)
fit_weight = np.minimum(rho, 1.0)
fit_basis = np.exp(-np.outer(rho**2, EXPS) + rho[:, None])
COEF = np.linalg.lstsq(fit_basis * fit_weight[:, None], fit_weight, rcond=None)[0]
COEF /= np.sqrt(COEF @ (np.pi / (EXPS[:, None] + EXPS[None]))**1.5 @ COEF)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)
NODES, WEIGHTS = (NODES + 1) / 2, WEIGHTS / 2

def density(w1, c1, w2, c2):
    """Product of two envelopes as Gaussian charges, centres, inverse exponents."""
    al, be = EXPS[:, None, None] / w1**2, EXPS[None, :, None] / w2**2
    p = al + be
    centre = (al * c1 + be * c2) / p
    damp = np.exp(-np.sum(al * be / p * (c1 - c2)**2, axis=2))
    charge = np.outer(COEF, COEF) * damp * np.pi**1.5
    charge = charge / np.sqrt(p.prod(axis=2) * w1.prod() * w2.prod())
    if np.array_equal(w1, w2) and np.array_equal(c1, c2):
        charge = 2 * np.triu(charge, 1) + np.diag(np.diag(charge))
    charge = charge.ravel()
    keep = np.abs(charge) > 1e-7 * np.abs(charge).sum()
    return charge[keep], centre.reshape(-1, 3)[keep], 1 / p.reshape(-1, 3)[keep]

def coulomb(d1, d2):
    """Integral of d1(r) d2(r') / |r - r'| in 1/nm."""
    sep2 = [(d1[1][:, k, None] - d2[1][None, :, k])**2 for k in range(3)]
    var = [d1[2][:, k, None] + d2[2][None, :, k] for k in range(3)]
    mean = (var[0] + var[1] + var[2]) / 3
    ratio = [v / mean for v in var]
    dist = [s / mean for s in sep2]
    total = np.zeros_like(mean)
    for x, w in zip(NODES, WEIGHTS):
        x2 = x * x
        den = [1 - x2 + x2 * r for r in ratio]
        arg = dist[0] / den[0] + dist[1] / den[1] + dist[2] / den[2]
        total += w * np.exp(-x2 * arg) / np.sqrt(den[0] * den[1] * den[2])
    return 2 / np.sqrt(np.pi) * (d1[0] @ (total / np.sqrt(mean)) @ d2[0])

def point(pos):
    return np.ones(1), np.asarray(pos, float)[None], np.zeros((1, 3))

def valley_widths(a, b):
    return np.full((3, 3), a) + np.eye(3) * (b - a)

def integrals(R, widths):
    """Envelope integrals s_j, u_j, K_ij and the phase-free 2U - C."""
    zero, R = np.zeros(3), np.asarray(R, float)
    cross = [density(w, zero, w, R) for w in widths]
    at_a = [density(w, zero, w, zero) for w in widths]
    at_b = [(d[0], d[1] + R, d[2]) for d in at_a]
    s = np.array([d[0].sum() for d in cross])
    u = np.array([coulomb(d, point(zero)) for d in cross])
    K, C = np.zeros((3, 3)), np.zeros((3, 3))
    for i in range(3):
        for j in range(i, 3):
            K[i, j] = K[j, i] = coulomb(cross[i], cross[j])
            C[i, j] = C[j, i] = coulomb(at_a[i], at_b[j])
    U = np.mean([coulomb(d, point(R)) for d in at_a])
    return s, u, K, 2 * U - C.mean()

def exchange(parts, v):
    s, u, K, attraction = parts
    S = v @ s / 3
    return 2 * (2 * S * (v @ u) / 3 - v @ K @ v / 9 - S**2 * attraction) / (1 - S**4)

def cosines(site, k0=K0):
    return np.cos(2 * np.pi * k0 * np.asarray(site, float))

def overlap_closed(R, widths):
    r = np.sqrt(np.sum((np.asarray(R) / widths)**2, axis=1))
    return np.exp(-r) * (1 + r + r**2 / 3)

WIDTHS = valley_widths(RAD_A, RAD_B)
ONE = np.ones(3)

# ---------- test: anisotropic Coulomb kernel against a Fourier angular integral ----------
g1 = (np.ones(1), np.zeros((1, 3)), np.array([[0.5, 3.0, 2.5]]))
g2 = (np.ones(1), np.array([[3.0, 1.0, 0.5]]), np.array([[1.5, 3.0, 1.5]]))
mu, mu_w = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(120) / 120
sin_t = np.sqrt(1 - mu**2)[:, None]
direction = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), mu[:, None] + 0 * phi])
spread = np.tensordot((g1[2] + g2[2])[0], direction**2, 1)
along = np.tensordot(g2[1][0], direction, 1)
angular = np.sqrt(np.pi / spread) * np.exp(-along**2 / spread)
fourier = (mu_w @ angular.sum(axis=1)) * (2 * np.pi / 120) / (2 * np.pi**2)
assert abs(coulomb(g1, g2) / fourier - 1) < 1e-6

# ---------- test: mean inverse radius and two-centre overlap, anisotropic ----------
own = density(WIDTHS[2], np.zeros(3), WIDTHS[2], np.zeros(3))
assert abs(coulomb(own, point(np.zeros(3))) / inverse_radius(RAD_A, RAD_B) - 1) < 5e-3
test_R = np.array([7.0, 3.0, 1.0])
s_gauss = np.array([density(w, np.zeros(3), w, test_R)[0].sum() for w in WIDTHS])
assert np.max(np.abs(s_gauss / overlap_closed(test_R, WIDTHS) - 1)) < 1e-2  # Gaussian fit error

# ---------- test: isotropic integrals against closed hydrogen forms ----------
def hydrogen_closed(R):
    S, Sp = np.exp(-R) * (1 + R + R**2 / 3), np.exp(R) * (1 - R + R**2 / 3)
    u = np.exp(-R) * (1 + R)
    U = 1 / R - np.exp(-2 * R) * (1 + 1 / R)
    C = 1 / R - np.exp(-2 * R) * (1 / R + 11 / 8 + 3 * R / 4 + R**2 / 6)
    logs = S**2 * (np.euler_gamma + np.log(R)) + Sp**2 * expi(-4 * R) - 2 * S * Sp * expi(-2 * R)
    K = (-np.exp(-2 * R) * (-25 / 8 + 23 * R / 4 + 3 * R**2 + R**3 / 3) + 6 / R * logs) / 5
    return S, u, K, 2 * U - C, 2 * (2 * S * u - K - S**2 * (2 * U - C)) / (1 - S**4)

worst_j = 0.0
for R in (3.0, 4.0, 5.0):
    got = integrals([R, 0, 0], np.ones((3, 3)))
    ref = hydrogen_closed(R)
    for g, r in zip((got[0][0], got[1][0], got[2][0, 0], got[3]), ref[:4]):
        assert abs(g / r - 1) < 5e-3
    worst_j = max(worst_j, abs(exchange(got, ONE) / ref[4] - 1))
assert worst_j < 0.03  # J is a difference of larger terms, so fit errors are amplified

# ---------- test: exchange formula against explicit two-particle energies ----------
x = np.linspace(-12, 12, 161)
dx = x[1] - x[0]
kin1 = (np.diag(np.full(161, 1.0)) - 0.5 * np.eye(161, k=1) - 0.5 * np.eye(161, k=-1)) / dx**2
pot_a, pot_b = -1 / np.sqrt((x + 2)**2 + 1), -1 / np.sqrt((x - 2)**2 + 1)
orb_a = np.abs(eigh(kin1 + np.diag(pot_a))[1][:, 0])
orb_b = np.abs(eigh(kin1 + np.diag(pot_b))[1][:, 0])
rep = 1 / np.sqrt((x[:, None] - x[None])**2 + 1)
h_pair = kin1 + np.diag(pot_a + pot_b)
pair_energy = {}
for sign in (1, -1):
    psi = np.outer(orb_a, orb_b) + sign * np.outer(orb_b, orb_a)
    pair_energy[sign] = np.sum(psi * (h_pair @ psi + psi @ h_pair + rep * psi)) / np.sum(psi**2)
S1 = orb_a @ orb_b
C1, K1 = orb_a**2 @ rep @ orb_b**2, (orb_a * orb_b) @ rep @ (orb_a * orb_b)
U1, u1 = -(orb_a**2) @ pot_b, -(orb_a * orb_b) @ pot_a
j_formula = 2 * (2 * S1 * u1 - K1 - S1**2 * (2 * U1 - C1)) / (1 - S1**4)
assert abs(j_formula - (pair_energy[-1] - pair_energy[1])) < 1e-9

# ---------- pseudopotential Bloch functions (local form factors in Ry) ----------
rng = range(-4, 5)
G = np.array([(i, j, k) for i in rng for j in rng for k in rng
              if i % 2 == j % 2 == k % 2 and i * i + j * j + k * k <= 24])
dG = G[:, None] - G[None]
norm2 = np.sum(dG**2, axis=2)
V = np.zeros(norm2.shape, complex)
for shell, value in ((3, -0.21), (8, 0.04), (11, 0.08)):
    V[norm2 == shell] = value
V *= 0.5 * (1 + np.exp(-2j * np.pi * dG.sum(axis=2) / 4))
a_bohr = sc.physical_constants["Bohr radius"][0] * 1e9
RY_SCALE = (2 * np.pi * a_bohr / A_SI)**2

def conduction_state(k):
    H = V + np.diag(RY_SCALE * np.sum((G + k)**2, axis=1))
    e, c = eigh(H, subset_by_index=[4, 4])
    return e[0], c[:, 0]

scan = np.arange(0.70, 0.995, 0.01)
k_min = scan[np.argmin([conduction_state(np.array([k, 0, 0]))[0] for k in scan])]
assert 0.75 < k_min < 0.95
valleys = [(j, sgn * K0 * np.eye(3)[j]) for j in range(3) for sgn in (1, -1)]
states = [conduction_state(k)[1] for _, k in valleys]

def bloch_at(site):
    return np.array([c @ np.exp(2j * np.pi * (G + k) @ site) for (_, k), c in zip(valleys, states)])

M = 20
transforms = []
for c in states:
    box = np.zeros((M, M, M), complex)
    box[tuple((G % M).T)] = c
    transforms.append(np.fft.fftn(box))

def full_overlap(site):
    """<A|B> with intervalley and umklapp terms; phases set positive at each donor."""
    site = np.asarray(site, float)
    pa, pb = bloch_at(np.zeros(3)), bloch_at(site)
    assert min(np.abs(pa).min(), np.abs(pb).min()) > 1e-3
    pa, pb = pa / np.abs(pa), pb / np.abs(pb)
    total = 0
    for m, (jm, km) in enumerate(valleys):
        for n, (jn, kn) in enumerate(valleys):
            corr = np.fft.ifftn(np.conj(transforms[m]) * transforms[n])
            idx = np.argwhere(np.abs(corr) > 1e-3)
            q = 2 * np.pi / A_SI * (kn - km + (idx + M // 2) % M - M // 2)
            ch, ce, iv = density(WIDTHS[jm], np.zeros(3), WIDTHS[jn], site * A_SI)
            wave = ch @ np.exp(-0.25 * iv @ (q**2).T + 1j * ce @ q.T)
            total += pa[m] * np.conj(pb[n]) * (wave @ corr[tuple(idx.T)]) / 6
    return total

self_norm = full_overlap([0, 0, 0]).real
worst_phase, worst_inter = 0.0, 0.0
for site in ([18, 0, 0], [18.25, 0.25, 0.25], [18, 0.5, 0.5], [13, 13, 0]):
    site = np.array(site, float)
    shift = np.array([np.exp(-2j * np.pi * k @ site) for _, k in valleys])
    lam = bloch_at(site) * shift / bloch_at(np.zeros(3))
    worst_phase = max(worst_phase, np.abs(lam - lam[0].real).max() / abs(lam[0]))
    s_env = overlap_closed(site * A_SI, WIDTHS)
    rule = cosines(site) @ s_env / 3
    full = full_overlap(site) * np.sign(lam[0].real) / self_norm
    worst_inter = max(worst_inter, abs(full - rule) / s_env.mean())
assert worst_phase < 1e-6
assert worst_inter < 0.05  # size allowed for the dropped intervalley terms

# ---------- worked example ----------
def row(site):
    parts = integrals(np.array(site, float) * A_SI, WIDTHS)
    v = cosines(site)
    J, J0 = 1e3 * COUL * exchange(parts, v), 1e3 * COUL * exchange(parts, ONE)
    return np.linalg.norm(site) * A_SI, v @ parts[0] / 3, J, J / J0, parts

axis_sites = [(n, 0, 0) for n in range(15, 24)]
diag_sites = [(m / 2, m / 2, 0) for m in range(21, 32)]
steps = [(0, 0, 0), (.25, .25, .25), (-.25, .25, -.25), (0, .5, .5), (.5, .5, 0), (-.5, .5, 0)]
axis_rows = [row(s) for s in axis_sites]
diag_rows = [row(s) for s in diag_sites]
near_rows = [row((18 + d[0], d[1], d[2])) for d in steps]
J_target = near_rows[0][2]

axis_ratio = np.array([r[3] for r in axis_rows])
diag_ratio = np.array([r[3] for r in diag_rows])
diag_rises = int(np.sum(np.diff([r[2] for r in diag_rows]) > 0))
assert axis_ratio.min() > 0.5 and np.all(np.diff([r[2] for r in axis_rows]) < 0)
assert np.sum(np.diff(np.sign(np.diff(axis_ratio))) != 0) >= 2  # a ripple, not a drift
assert diag_ratio.min() < 0.3 and diag_rises >= 3
assert max(near_rows[1][2], near_rows[2][2]) < 0.2 * J_target

# cause of the mild [100] ripple: equal radii remove the mildness
radius_iso = (RAD_A**2 * RAD_B)**(1 / 3)
iso_parts = integrals([17 * A_SI, 0, 0], np.full((3, 3), radius_iso))
iso_ratio = exchange(iso_parts, cosines((17, 0, 0))) / exchange(iso_parts, ONE)
iso_rule = cosines((17, 0, 0)).mean()**2
assert abs(iso_ratio / iso_rule - 1) < 0.03 and iso_ratio < 0.5 * axis_ratio[2]

# ---------- sizes of neglected effects ----------
R_t = near_rows[0][0]
v_t = cosines((18, 0, 0))
tail = v_t @ np.exp(-np.sqrt(np.sum((np.array([R_t, 0, 0]) / WIDTHS)**2, axis=1))) / 3
J_contact = 4e3 * near_rows[0][1] * (BINDING_ROUGH + E_EMT) * tail
shrink = np.sqrt(-E_EMT / BINDING_ROUGH)
small = [1e3 * COUL * exchange(integrals(np.array(s) * A_SI, WIDTHS * shrink), cosines(s))
         for s in ((18.0, 0, 0), (18.25, .25, .25))]
J_k84 = 1e3 * COUL * exchange(diag_rows[5][4], cosines(diag_sites[5], 0.84))
far = [overlap_closed(np.array([1, 1, 0]) * d / np.sqrt(2), WIDTHS) for d in (10.0, 40.0)]
far_ratio = [2 * f[0] / f[2] for f in far]
assert far_ratio[1] < 0.1 * far_ratio[0]

# two-electron hydrogen in a finite basis at the same reduced distance
R_red = R_t / RAD_A
mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R_red)]], unit="Bohr",
            basis="aug-cc-pvtz", verbose=0)
se, sv = eigh(mol.intor("int1e_ovlp"))
X = sv / np.sqrt(se)
nb = X.shape[1]
h = X.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
eri = mol.intor("int2e").reshape(nb, nb, nb, nb)
for _ in range(4):  # each pass transforms the first index and moves it to the end
    eri = np.tensordot(eri, X, axes=(0, 0))
unit = np.eye(nb)

def lowest(sign):
    p, q = np.triu_indices(nb, 0 if sign > 0 else 1)
    i, j, k, l = p[:, None], q[:, None], p[None], q[None]
    H = h[i, k] * unit[j, l] + unit[i, k] * h[j, l] + eri[i, k, j, l]
    H = H + sign * (h[i, l] * unit[j, k] + unit[i, l] * h[j, k] + eri[i, l, j, k])
    f = np.where(p == q, np.sqrt(0.5), 1.0)
    return eigh(H * f[:, None] * f[None], eigvals_only=True, subset_by_index=[0, 0])[0]

hl_ratio = hydrogen_closed(R_red)[4] / (lowest(-1) - lowest(1))
assert 0.5 < hl_ratio < 1.5

# ---------- output ----------
print(f"inputs: a_Si {A_SI} nm, eps_r {EPS_R}, m_t {M_T} m_e, m_l {M_L} m_e, k0 {K0} (2pi/a_Si)")
print(f"e^2/(4 pi eps) = {COUL:.2f} meV nm; k0 = {K0 * 2 * np.pi / A_SI:.3f} 1/nm")
print(f"envelope radii a = {RAD_A:.3f} nm, b = {RAD_B:.3f} nm; energy {E_EMT:.2f} meV")
print(f"kinetic energy: formula {kinetic(RAD_A, RAD_B):.3f}, grid {kin_num:.3f} meV")
print(f"pseudopotential conduction minimum at {k_min:.2f} (2pi/a_Si)")
print(f"largest deviation from common valley sign: {worst_phase:.1e}")
print(f"dropped intervalley overlap / mean envelope overlap, largest: {worst_inter:.4f}")
print(f"largest relative error of J against closed hydrogen form: {worst_j:.1e}")
print(f"grid model: J formula {j_formula:.8f}, two-particle {pair_energy[-1] - pair_energy[1]:.8f} a.u.")
print("[100] sites: n, R (nm), S, J (ueV), J/J0")
for s, r in zip(axis_sites, axis_rows):
    print(f"  {s[0]:3d} {r[0]:7.3f} {r[1]:9.5f} {r[2]:9.2f} {r[3]:7.3f}")
print("[110] sites (m/2,m/2,0): m, R (nm), S, J (ueV), J/J0")
for s, r in zip(diag_sites, diag_rows):
    print(f"  {int(2 * s[0]):3d} {r[0]:7.3f} {r[1]:9.5f} {r[2]:9.2f} {r[3]:7.3f}")
print("steps from (18,0,0), in a_Si: R (nm), S, J (ueV), J/J(target)")
for d, r in zip(steps, near_rows):
    print(f"  {str(d):20s} {r[0]:7.3f} {r[1]:9.5f} {r[2]:9.3f} {r[2] / J_target:8.4f}")
print(f"J/J0 range: [100] {axis_ratio.min():.3f} to {axis_ratio.max():.3f}; "
      f"[110] {diag_ratio.min():.3f} to {diag_ratio.max():.3f}")
print(f"number of site-to-site rises of J along [110]: {diag_rises}")
s17 = axis_rows[2][4][0]
print(f"[100] n=17: s_x = {s17[0]:.5f}, s_y = s_z = {s17[1]:.5f}, cos(k0 R) = {cosines((17, 0, 0))[0]:.4f}")
print(f"[100] n=17, equal radii {radius_iso:.3f} nm: J/J0 = {iso_ratio:.4f}, rule {iso_rule:.4f}")
print(f"[110] 2 s_x/s_z at 10 nm {far_ratio[0]:.3f}, at 40 nm {far_ratio[1]:.1e}")
print(f"central-cell contact term at target (rough level {BINDING_ROUGH:.0f} meV): {J_contact:.1f} ueV")
print(f"radii scaled by {shrink:.3f}: J target {small[0]:.2f} ueV, after first step {small[1]:.3f} ueV")
print(f"[110] m=26 (near a cosine maximum, so weakly sensitive): J with k0 factor 0.84 = {J_k84:.2f} ueV, with 0.85 = {diag_rows[5][2]:.2f} ueV")
print(f"hydrogen at R/a = {R_red:.3f}: Heitler-London J / finite-basis two-electron J = {hl_ratio:.3f}")
print(f"thermal energy at 0.1 K: {sc.k * 0.1 / sc.e * 1e6:.2f} ueV")
print("all assertions hold")
```

It prints:

```
inputs: a_Si 0.543 nm, eps_r 11.7, m_t 0.19 m_e, m_l 0.92 m_e, k0 0.85 (2pi/a_Si)
e^2/(4 pi eps) = 123.07 meV nm; k0 = 9.836 1/nm
envelope radii a = 2.436 nm, b = 1.397 nm; energy -29.61 meV
kinetic energy: formula 29.607, grid 29.603 meV
pseudopotential conduction minimum at 0.85 (2pi/a_Si)
largest deviation from common valley sign: 3.3e-14
dropped intervalley overlap / mean envelope overlap, largest: 0.0000
largest relative error of J against closed hydrogen form: 1.6e-04
grid model: J formula 0.01965241, two-particle 0.01965241 a.u.
[100] sites: n, R (nm), S, J (ueV), J/J0
   15   8.145   0.18996   1368.77   0.857
   16   8.688   0.15509    892.63   0.780
   17   9.231   0.13486    647.28   0.793
   18   9.774   0.12288    508.18   0.877
   19  10.317   0.11145    395.62   0.966
   20  10.860   0.09735    288.42   1.000
   21  11.403   0.08199    197.14   0.974
   22  11.946   0.06815    131.63   0.930
   23  12.489   0.05739     89.86   0.911
[110] sites (m/2,m/2,0): m, R (nm), S, J (ueV), J/J0
   21   8.063   0.16720    982.21   0.910
   22   8.447   0.04839     92.76   0.112
   23   8.831   0.08902    277.76   0.441
   24   9.215   0.08770    258.78   0.540
   25   9.599   0.03587     46.23   0.127
   26   9.983   0.09312    266.21   0.966
   27  10.367   0.02351     18.65   0.089
   28  10.751   0.06880    138.46   0.879
   29  11.135   0.03341     34.10   0.287
   30  11.519   0.03884     43.38   0.484
   31  11.903   0.04184     47.81   0.708
steps from (18,0,0), in a_Si: R (nm), S, J (ueV), J/J(target)
  (0, 0, 0)              9.774   0.12288   508.183   1.0000
  (0.25, 0.25, 0.25)     9.912   0.02131    16.225   0.0319
  (-0.25, 0.25, -0.25)   9.640   0.03706    44.054   0.0867
  (0, 0.5, 0.5)          9.782  -0.11336   427.580   0.8414
  (0.5, 0.5, 0)         10.049   0.00545    -5.180  -0.0102
  (-0.5, 0.5, 0)         9.506   0.01351    -3.061  -0.0060
J/J0 range: [100] 0.780 to 1.000; [110] 0.089 to 0.966
number of site-to-site rises of J along [110]: 5
[100] n=17: s_x = 0.02987, s_y = s_z = 0.21649, cos(k0 R) = -0.9511
[100] n=17, equal radii 2.024 nm: J/J0 = 0.1222, rule 0.1223
[110] 2 s_x/s_z at 10 nm 0.601, at 40 nm 3.8e-03
central-cell contact term at target (rough level 46 meV): 96.4 ueV
radii scaled by 0.802: J target 140.87 ueV, after first step 5.560 ueV
[110] m=26 (near a cosine maximum, so weakly sensitive): J with k0 factor 0.84 = 252.03 ueV, with 0.85 = 266.21 ueV
hydrogen at R/a = 4.012: Heitler-London J / finite-basis two-electron J = 0.880
thermal energy at 0.1 K: 8.62 ueV
all assertions hold
```
